# When is a Wiedemann-Franz filament hottest in its interior?: test program

```python
# Result under test: a filament obeying kappa = L*sigma*T, without side
# heat loss or thermoelectric effects, with ends at
# T_cold and T_hot and voltage V between them, has an interior temperature
# maximum if and only if V^2 > L*(T_hot^2 - T_cold^2) = Vc^2.
# L: Lorenz number, sigma: electrical and kappa: thermal conductivity.
# Solver variables: s = position/length (0 cold end, 1 hot end), T in K,
# phi = potential in mV, i = current times reference resistance in mV,
# h = kappa*area*dT/dx times reference resistance in mV^2.
import numpy as np
from scipy.constants import k, e, hbar, pi
from scipy.integrate import solve_bvp, quad

LORENZ = pi**2 / 3 * (k / e)**2          # V^2/K^2
L_MV = LORENZ * 1e6                      # mV^2/K^2
T_COLD, T_HOT, T_AMBIENT = 300.0, 400.0, 300.0


def uniform(s, T):
    return np.ones_like(s)


def neck(s):
    return 1 - 0.5 * np.exp(-((s - 0.35) / 0.15)**2)


def necked_falling(s, T):
    return neck(s) * 300 / T


def necked_rising(s, T):
    return neck(s) * (T / 300)**2


def solve_filament(drop=None, t_cold=T_COLD, t_hot=T_HOT, shape=uniform,
                   lattice=0.0, loss=0.0, seebeck=0.0, end=0.0, sign=1):
    """Solve charge and heat balance in position.
    drop=None: impose zero slope at the hot end and leave the voltage free.
    lattice: resistivity*lattice conductivity (mV^2/K), loss: side loss
    (mV^2/K), seebeck: value at 300 K (mV/K), proportional to T,
    end: thermal resistance of each electrode (K/mV^2)."""
    def rhs(s, y, p):
        T, h, phi = y
        c = shape(s, T)
        dT = h / (L_MV * c * T + lattice)
        S = seebeck * T / 300            # equals the Thomson coefficient
        dh = -p[0]**2 / c + loss * (T - T_AMBIENT) - S * p[0] * dT
        return np.vstack((dT, dh, p[0] / c - S * dT))

    def boundary(a, b, p):
        last = b[1] if drop is None else b[2] - drop
        return np.array([a[0] - t_cold - end * a[1], a[2],
                         b[0] - t_hot + end * b[1], last])

    s = np.linspace(0, 1, 61)
    v = 45.0 * sign if drop is None else drop
    T = t_cold + (t_hot - t_cold) * s + 0.04 * v**2 * s * (1 - s)
    i = v / np.mean(1 / shape(s, T))
    h = i * v * ((1.0 if drop is None else 0.5) - s)
    sol = solve_bvp(rhs, boundary, s, np.vstack((T, h, v * s)), p=[i],
                    tol=1e-6, max_nodes=20000)
    assert sol.status == 0, sol.message
    fine = np.linspace(0, 1, 2001)
    return fine, sol.sol(fine), sol.p[0]


def peak_temperature(v, vc):
    return np.sqrt(T_HOT**2 + (v**2 - vc**2)**2 / (4 * L_MV * v**2))


# Lorenz number of a degenerate electron gas from its defining integral
integral = 2 * quad(lambda x: x**2 * np.exp(-x) / (1 + np.exp(-x))**2,
                    0, 60)[0]
assert abs(integral * (k / e)**2 / LORENZ - 1) < 1e-8

vc = np.sqrt(L_MV * (T_HOT**2 - T_COLD**2))
worst_profile = 0.0
thresholds = []
for shape in (uniform, necked_falling, necked_rising):
    for v in (30.0, 0.98 * vc, 1.02 * vc, 60.0, -60.0, 100.0):
        s, (T, h, phi), i = solve_filament(v, shape=shape)
        u = phi / v
        parabola = np.sqrt(T_COLD**2 + (T_HOT**2 - T_COLD**2) * u
                           + v**2 / L_MV * u * (1 - u))
        worst_profile = max(worst_profile, np.max(np.abs(T - parabola)))
        top = int(np.argmax(T))
        interior = 0 < top < len(s) - 1
        assert interior == (v**2 > vc**2)
        if interior:
            assert abs(T[top] - peak_temperature(v, vc)) < 5e-3
            assert abs(u[top] - 0.5 * (1 + vc**2 / v**2)) < 3e-3
        else:
            assert np.all(np.diff(T) > 0)
        power = i * v
        assert abs(-h[-1] - i * (v**2 - vc**2) / (2 * v)) < 1e-4 * power
        assert abs(h[0] - i * (v**2 + vc**2) / (2 * v)) < 1e-4 * power
    thresholds.append(solve_filament(shape=shape)[1][2, -1])
assert worst_profile < 5e-3
assert np.max(np.abs(np.array(thresholds) / vc - 1)) < 1e-4

# equal electrodes: a small voltage already gives an interior maximum
s, y, i = solve_filament(5.0, t_hot=T_COLD)
assert abs(y[0].max() - np.sqrt(T_COLD**2 + 25 / (4 * L_MV))) < 1e-3
assert 0 < np.argmax(y[0]) < len(s) - 1

# Worked example: rough parameters of a thick metallic memory filament
length, radius, rho = 30e-9, 10e-9, 50e-8
kappa_lattice, kappa_oxide, kappa_electrode = 2.0, 0.5, 100.0
oxide_radius, seebeck, coupling, density = 40e-9, 10e-6, 1e17, 8e28
area = pi * radius**2
resistance = rho * length / area
side = 2 * pi * kappa_oxide / np.log(oxide_radius / radius)
spreading = 1 / (4 * kappa_electrode * radius)
lattice = dict(lattice=rho * kappa_lattice * 1e6)
loss = dict(loss=rho * side * length**2 / area * 1e6)
thermo = dict(seebeck=seebeck * 1e3)
ends = dict(end=spreading / resistance * 1e-6)
cases = [("lattice conduction", lattice, 1),
         ("side loss", loss, 1),
         ("thermoelectric, hot end positive", thermo, 1),
         ("thermoelectric, hot end negative", thermo, -1),
         ("electrode heating", ends, 1),
         ("all, hot end positive", {**lattice, **loss, **thermo, **ends}, 1),
         ("all, hot end negative", {**lattice, **loss, **thermo, **ends}, -1)]
changed = []
for name, extra, sign in cases:
    threshold = abs(solve_filament(sign=sign, **extra)[1][2, -1])
    peak = solve_filament(100.0 * sign, **extra)[1][0].max()
    changed.append((name, threshold, peak))
with_lattice = np.sqrt(vc**2 + 2 * lattice["lattice"] * (T_HOT - T_COLD))
assert abs(changed[0][1] / with_lattice - 1) < 1e-4
assert changed[1][1] > vc and changed[4][1] < vc
assert changed[2][1] < vc < changed[3][1]

sinks = kappa_lattice * pi**2 / length**2 + side / area
lag = sinks / (coupling + sinks)
free_path = (3 * pi**2)**(1 / 3) * hbar / (e**2 * density**(2 / 3) * rho)

print(f"Lorenz number: {LORENZ:.4e} V^2/K^2")
print(f"end temperatures: {T_COLD:.0f} and {T_HOT:.0f} K")
print(f"length, diameter: {length*1e9:.0f}, {2*radius*1e9:.0f} nm")
print(f"resistivity: {rho*1e8:.0f} uohm cm")
print(f"filament resistance: {resistance:.2f} ohm")
print(f"threshold from formula: {vc:.3f} mV")
for name, value in zip(("uniform", "necked, sigma falling with T",
                        "necked, sigma rising with T"), thresholds):
    print(f"threshold solved, {name}: {value:.3f} mV")
print(f"largest profile error in all tests: {worst_profile:.1e} K")
for v in (30.0, 60.0, 100.0):
    current = v * 1e-3 / resistance
    to_hot = current * (v**2 - vc**2) / (2 * v) * 1e3
    to_cold = current * (v**2 + vc**2) / (2 * v) * 1e3
    print(f"at {v:.0f} mV: current {current*1e6:.0f} uA, heat to hot end "
          f"{to_hot:.2f} uW, to cold end {to_cold:.2f} uW")
    if v > vc:
        place = 0.5 * (1 + vc**2 / v**2) * length * 1e9
        print(f"at {v:.0f} mV: peak {peak_temperature(v, vc):.2f} K, "
              f"{place:.2f} nm from cold end")
    else:
        print(f"at {v:.0f} mV: no interior peak")
print(f"rough lattice conductivity: {kappa_lattice:.1f} W/(m K)")
print(f"rough oxide conductivity: {kappa_oxide:.1f} W/(m K)")
print(f"oxide heat-sink radius: {oxide_radius*1e9:.0f} nm")
print(f"side loss per length: {side:.2f} W/(m K)")
print(f"rough electrode conductivity: {kappa_electrode:.0f} W/(m K)")
print(f"spreading resistance per electrode: {spreading:.2e} K/W")
print(f"rough Seebeck coefficient at 300 K: {seebeck*1e6:.0f} uV/K")
for name, threshold, peak in changed:
    print(f"{name}: threshold {threshold:.2f} mV "
          f"({100*(threshold/vc-1):+.1f} %), peak at 100 mV {peak:.1f} K")
print(f"rough electron-lattice coupling: {coupling:.0e} W/(m^3 K)")
print(f"lattice lag, fraction of temperature rise: {lag:.2f}")
print(f"rough electron density: {density:.0e} m^-3")
print(f"electron mean free path: {free_path*1e9:.2f} nm")
print(f"current density at 100 mV: {0.1/(rho*length)*1e-10:.0f} MA/cm2")
print("verified")
```

Printed output:

```
Lorenz number: 2.4430e-08 V^2/K^2
end temperatures: 300 and 400 K
length, diameter: 30, 20 nm
resistivity: 50 uohm cm
filament resistance: 47.75 ohm
threshold from formula: 41.353 mV
threshold solved, uniform: 41.353 mV
threshold solved, necked, sigma falling with T: 41.353 mV
threshold solved, necked, sigma rising with T: 41.353 mV
largest profile error in all tests: 2.3e-06 K
at 30 mV: current 628 uA, heat to hot end -8.48 uW, to cold end 27.33 uW
at 30 mV: no interior peak
at 60 mV: current 1257 uA, heat to hot end 19.79 uW, to cold end 55.61 uW
at 60 mV: peak 412.50 K, 22.13 nm from cold end
at 100 mV: current 2094 uA, heat to hot end 86.81 uW, to cold end 122.63 uW
at 100 mV: peak 479.92 K, 17.57 nm from cold end
rough lattice conductivity: 2.0 W/(m K)
rough oxide conductivity: 0.5 W/(m K)
oxide heat-sink radius: 40 nm
side loss per length: 2.27 W/(m K)
rough electrode conductivity: 100 W/(m K)
spreading resistance per electrode: 2.50e+05 K/W
rough Seebeck coefficient at 300 K: 10 uV/K
lattice conduction: threshold 43.70 mV (+5.7 %), peak at 100 mV 470.3 K
side loss: threshold 44.56 mV (+7.8 %), peak at 100 mV 474.7 K
thermoelectric, hot end positive: threshold 39.80 mV (-3.8 %), peak at 100 mV 483.1 K
thermoelectric, hot end negative: threshold 42.91 mV (+3.8 %), peak at 100 mV 476.7 K
electrode heating: threshold 39.83 mV (-3.7 %), peak at 100 mV 498.8 K
all, hot end positive: threshold 43.63 mV (+5.5 %), peak at 100 mV 487.2 K
all, hot end negative: threshold 46.50 mV (+12.5 %), peak at 100 mV 480.5 K
rough electron-lattice coupling: 1e+17 W/(m^3 K)
lattice lag, fraction of temperature rise: 0.23
rough electron density: 8e+28 m^-3
electron mean free path: 1.37 nm
current density at 100 mV: 667 MA/cm2
verified
```
